# Density-of-states mass and the series capacitance of a III-V channel: test program

```python
"""Series capacitance of an oxide and one degenerate two-dimensional subband.

Result under test: C = Cox*Cq/(Cox+Cq), Cq = m/pi in atomic units (e=hbar=me=1),
where m is the density-of-states mass at the Fermi level (spin 2, one valley).
With Cox = 3.45 uF/cm2, m = 0.04 -> 0.06 lifts C from about 1.5 to 1.9 uF/cm2.
Nonparabolic band: E(1+alpha*E) = k^2/(2*mb), m(E) = mb*(1+2*alpha*E),
with E measured from the bulk band edge and mb the bulk band-edge mass.
Internal quantities are in atomic units; conversions are made at input and output.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

EV = sc.e / sc.physical_constants["Hartree energy"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
NM = 1e-9 / BOHR_M
PER_CM2 = (BOHR_M / 1e-2) ** 2
CAP = sc.e * EV / BOHR_M**2 * 100.0       # uF/cm2 per atomic unit
KT = sc.k * 300.0 / sc.e * EV

c_ox = 3.45 / CAP
masses = (0.04, 0.06)
m_bulk, alpha = 0.025, 2.0 / EV
edge1, fermi = 0.15 * EV, 0.35 * EV
eps_f = fermi - edge1


def series(*caps):
    return 1.0 / sum(1.0 / c for c in caps)


def local_mass(energy):
    return m_bulk * (1 + 2 * alpha * energy)


# Well width from hard walls, and the second subband edge.
k_z = np.sqrt(2 * m_bulk * edge1 * (1 + alpha * edge1))
width = np.pi / k_z
edge2 = (-1 + np.sqrt(1 + 4 * alpha * (2 * k_z) ** 2 / (2 * m_bulk))) / (2 * alpha)

# Count discrete states in a periodic square.
box = 3000 * NM
index = np.arange(-400, 401)
kx, ky = np.meshgrid(2 * np.pi * index / box, 2 * np.pi * index / box)
k2 = (kx**2 + ky**2).ravel()
on_border = (np.maximum(np.abs(kx), np.abs(ky)) >= np.abs(kx).max()).ravel()


def counted_dos(levels, low, high):
    # The window must close inside the grid, or states would be missed.
    assert levels[on_border].min() > high
    number = np.count_nonzero((levels > low) & (levels <= high))
    return 2 * number / box**2 / (high - low)


for mass in masses:
    dos = counted_dos(k2 / (2 * mass), 0.10 * EV, 0.30 * EV)
    assert abs(dos / (mass / np.pi) - 1) < 5e-3

# Two-band Hamiltonian: diagonalize, then count states around the Fermi level.
gap = 1 / alpha
coupling = np.sqrt(gap / (2 * m_bulk))
ham = np.zeros((k2.size, 2, 2))
ham[:, 1, 1] = -gap
ham[:, 0, 1] = ham[:, 1, 0] = coupling * np.sqrt(k2 + k_z**2)
upper = np.linalg.eigvalsh(ham)[:, 1]
assert abs(upper.min() / edge1 - 1) < 1e-8
counted_mass = np.pi * counted_dos(upper, fermi - 0.05 * EV, fermi + 0.05 * EV)
assert abs(counted_mass / local_mass(fermi) - 1) < 5e-3
assert abs(local_mass(edge1) - masses[0]) < 1e-12
assert abs(local_mass(fermi) - masses[1]) < 1e-12


# Equilibrium charge by minimizing kinetic plus electrostatic energy.
def density_at(mass_law, eps):
    return quad(lambda x: mass_law(x) / np.pi, 0, eps)[0]


def equilibrium_density(mass_law, voltage):
    def energy(eps):
        n = density_at(mass_law, eps)
        kinetic = quad(lambda x: x * mass_law(x) / np.pi, 0, eps)[0]
        return kinetic + n**2 / (2 * c_ox) - n * voltage
    best = minimize_scalar(energy, bounds=(0, voltage), method="bounded",
                           options={"xatol": 1e-12})
    return density_at(mass_law, best.x)


def measured_capacitance(mass_law, voltage, step=0.01 * EV):
    return (equilibrium_density(mass_law, voltage + step)
            - equilibrium_density(mass_law, voltage - step)) / (2 * step)


c_q = [m / np.pi for m in masses]
c_tot = [series(c_ox, c) for c in c_q]
elasticity = [c_ox / (c_ox + c) for c in c_q]
for mass, total, slope in zip(masses, c_tot, elasticity):
    got = measured_capacitance(lambda x: mass, 0.4 * EV)
    assert abs(got / total - 1) < 1e-4
    up = measured_capacitance(lambda x: 1.01 * mass, 0.4 * EV)
    down = measured_capacitance(lambda x: 0.99 * mass, 0.4 * EV)
    assert abs(np.log(up / down) / np.log(1.01 / 0.99) - slope) < 2e-3
assert round(c_tot[0] * CAP, 1) == 1.5 and round(c_tot[1] * CAP, 1) == 1.9

density = density_at(lambda x: local_mass(edge1 + x), eps_f)
k_fermi_squared = 2 * m_bulk * fermi * (1 + alpha * fermi) - k_z**2
assert abs(density / (k_fermi_squared / (2 * np.pi)) - 1) < 1e-10
voltage = eps_f + density / c_ox
got = measured_capacitance(lambda x: local_mass(edge1 + x), voltage)
assert abs(got / c_tot[1] - 1) < 1e-3


# Thermal factor for a parabolic subband, tested where it differs from one.
def thermal_density(mass, mu):
    return quad(lambda x: mass / np.pi / (1 + np.exp((x - mu) / KT)),
                0, max(mu, 0) + 40 * KT, epsabs=1e-15, epsrel=1e-11)[0]


def thermal_factor(mu):
    return 1 / (1 + np.exp(-mu / KT))


for mu in (0.5 * KT, 2 * KT):
    h = 0.01 * KT
    slope = (thermal_density(0.04, mu + h) - thermal_density(0.04, mu - h)) / (2 * h)
    assert abs(slope / (0.04 / np.pi * thermal_factor(mu)) - 1) < 1e-4


def thermal_cq(edge):
    def integrand(x):
        return local_mass(x) / np.pi / (4 * KT * np.cosh((x - fermi) / (2 * KT)) ** 2)
    middle = max(edge, fermi)
    return quad(integrand, edge, middle)[0] + quad(integrand, middle, middle + 40 * KT)[0]


cq_one = thermal_cq(edge1)
cq_second = thermal_cq(edge2)

# Charge depth: self-consistent Hartree level relative to the oxide surface,
# for a parabolic well with the lower mass. The depth shrinks as the mass grows,
# so using this one depth for both masses understates the rise of capacitance.
eps_channel = 14.0
points = 401
z = np.linspace(0, width, points)
dz = z[1] - z[0]


def hartree_level(n):
    potential = np.zeros(points)
    kinetic = 1 / (masses[0] * dz**2)
    for _ in range(100):
        value, vector = eigh_tridiagonal(kinetic + potential[1:-1],
                                         np.full(points - 3, -kinetic / 2),
                                         select="i", select_range=(0, 0))
        rho = np.zeros(points)
        rho[1:-1] = vector[:, 0] ** 2 / dz
        deeper = 1 - cumulative_trapezoid(rho, z, initial=0)
        new = 4 * np.pi * n / eps_channel * cumulative_trapezoid(deeper, z, initial=0)
        change = np.max(np.abs(new - potential))
        potential = 0.5 * (potential + new)
    assert change < 1e-9
    return value[0]


def effective_depth(n, step):
    slope = (hartree_level(n + step) - hartree_level(n - step)) / (2 * step)
    return slope * eps_channel / (4 * np.pi)


depth_first = width * (1 / 3 + 5 / (8 * np.pi**2))
depth_low = effective_depth(0.0, 1e10 * PER_CM2)
assert abs(depth_low / depth_first - 1) < 5e-3
depth = effective_depth(density, 0.05 * density)
assert 0 < depth < depth_first
c_depth = eps_channel / (4 * np.pi * depth)
c_with_depth = [series(c, c_depth) for c in c_tot]

# Traps, oxide field and tunnelling: rough typical inputs.
trap_density = 2e12
c_trap = trap_density * PER_CM2 / EV
c_with_traps = series(c_ox, c_q[1] + c_trap)
eot = 3.9 / (4 * np.pi * c_ox)
eps_high = 20.0
thickness = eps_high / (4 * np.pi * c_ox)
drop = density / c_ox
field = (drop / EV) / (thickness / NM) * 10
barrier, tunnel_mass = 2.0 * EV, 0.2
action = quad(lambda x: np.sqrt(2 * tunnel_mass * (barrier - drop * x / thickness)),
              0, thickness)[0]
log_transmission = -2 * action / np.log(10)

print(f"atomic unit of capacitance per area: {CAP:.2f} uF/cm2")
print(f"oxide capacitance: {c_ox*CAP:.2f} uF/cm2")
print(f"SiO2-equivalent oxide thickness (permittivity 3.9): {eot/NM:.3f} nm")
for i, mass in enumerate(masses):
    print(f"mass {mass:.2f} me: quantum capacitance {c_q[i]*CAP:.3f} uF/cm2")
    print(f"mass {mass:.2f} me: series capacitance {c_tot[i]*CAP:.3f} uF/cm2")
    print(f"mass {mass:.2f} me: d ln C / d ln m = {elasticity[i]:.3f}")
print(f"rise of mass: {100*(masses[1]/masses[0]-1):.1f} percent")
print(f"rise of series capacitance: {100*(c_tot[1]/c_tot[0]-1):.1f} percent")
print(f"bulk band-edge mass: {m_bulk:.3f} me")
print(f"nonparabolicity alpha: {alpha*EV:.2f} 1/eV; two-band gap {gap/EV:.2f} eV")
print(f"first subband edge above bulk band edge: {edge1/EV:.3f} eV")
print(f"Fermi level above bulk band edge: {fermi/EV:.3f} eV")
print(f"Fermi level above first subband edge: {eps_f/EV:.3f} eV")
print(f"local mass at subband edge: {local_mass(edge1):.3f} me")
print(f"local mass at Fermi level: {local_mass(fermi):.3f} me")
print(f"mass from counted two-band states: {counted_mass:.4f} me")
print(f"hard-wall well width: {width/NM:.2f} nm")
print(f"electron density at zero temperature: {density/PER_CM2:.3e} 1/cm2")
print(f"oxide voltage drop: {drop/EV:.3f} V")
print(f"gate voltage above onset: {voltage/EV:.3f} V")
print(f"thermal energy at 300 K: {KT/EV:.5f} eV")
print(f"parabolic thermal factor at this Fermi energy: {thermal_factor(eps_f):.5f}")
print(f"300 K quantum capacitance, first subband: {cq_one*CAP:.3f} uF/cm2")
print(f"second subband edge above bulk band edge: {edge2/EV:.3f} eV")
print(f"300 K quantum capacitance, second subband: {cq_second*CAP:.3f} uF/cm2")
print(f"300 K series capacitance, both subbands: {series(c_ox,cq_one+cq_second)*CAP:.3f} uF/cm2")
print(f"channel relative permittivity (rough): {eps_channel:.1f}")
print(f"first-order effective charge depth: {depth_first/NM:.2f} nm")
print(f"self-consistent effective charge depth: {depth/NM:.2f} nm")
print(f"charge-depth capacitance: {c_depth*CAP:.2f} uF/cm2")
for mass, total in zip(masses, c_with_depth):
    print(f"mass {mass:.2f} me: capacitance with lower-mass charge depth {total*CAP:.2f} uF/cm2")
print(f"interface trap density (rough): {trap_density:.1e} 1/(eV cm2)")
print(f"trap capacitance: {c_trap*CAP:.3f} uF/cm2")
print(f"mass 0.06 me: series capacitance with traps {c_with_traps*CAP:.3f} uF/cm2")
print(f"high-permittivity oxide (rough permittivity {eps_high:.0f}): {thickness/NM:.2f} nm")
print(f"field in that oxide: {field:.2f} MV/cm")
print(f"rough tunnel barrier {barrier/EV:.1f} eV, tunnel mass {tunnel_mass:.1f} me")
print(f"log10 of WKB transmission through that oxide: {log_transmission:.1f}")
print("all assertions hold")
```

Output:

```
atomic unit of capacitance per area: 210.26 uF/cm2
oxide capacitance: 3.45 uF/cm2
SiO2-equivalent oxide thickness (permittivity 3.9): 1.001 nm
mass 0.04 me: quantum capacitance 2.677 uF/cm2
mass 0.04 me: series capacitance 1.507 uF/cm2
mass 0.04 me: d ln C / d ln m = 0.563
mass 0.06 me: quantum capacitance 4.016 uF/cm2
mass 0.06 me: series capacitance 1.856 uF/cm2
mass 0.06 me: d ln C / d ln m = 0.462
rise of mass: 50.0 percent
rise of series capacitance: 23.1 percent
bulk band-edge mass: 0.025 me
nonparabolicity alpha: 2.00 1/eV; two-band gap 0.50 eV
first subband edge above bulk band edge: 0.150 eV
Fermi level above bulk band edge: 0.350 eV
Fermi level above first subband edge: 0.200 eV
local mass at subband edge: 0.040 me
local mass at Fermi level: 0.060 me
mass from counted two-band states: 0.0600 me
hard-wall well width: 8.78 nm
electron density at zero temperature: 4.177e+12 1/cm2
oxide voltage drop: 0.194 V
gate voltage above onset: 0.394 V
thermal energy at 300 K: 0.02585 eV
parabolic thermal factor at this Fermi energy: 0.99956
300 K quantum capacitance, first subband: 4.015 uF/cm2
second subband edge above bulk band edge: 0.423 eV
300 K quantum capacitance, second subband: 0.265 uF/cm2
300 K series capacitance, both subbands: 1.910 uF/cm2
channel relative permittivity (rough): 14.0
first-order effective charge depth: 3.48 nm
self-consistent effective charge depth: 2.98 nm
charge-depth capacitance: 4.16 uF/cm2
mass 0.04 me: capacitance with lower-mass charge depth 1.11 uF/cm2
mass 0.06 me: capacitance with lower-mass charge depth 1.28 uF/cm2
interface trap density (rough): 2.0e+12 1/(eV cm2)
trap capacitance: 0.320 uF/cm2
mass 0.06 me: series capacitance with traps 1.921 uF/cm2
high-permittivity oxide (rough permittivity 20): 5.13 nm
field in that oxide: 0.38 MV/cm
rough tunnel barrier 2.0 eV, tunnel mass 0.2 me
log10 of WKB transmission through that oxide: -14.1
all assertions hold
```
